\section*{Why a depleted oxide channel resists ferroelectric erasure}

\section{Which potential does the film have?}

A calculation of an erase pulse must first decide what fixes the potential of the semiconductor film. Take a 10 nm ferroelectric with a mean coercive field of 1 MV/cm and a gate at $-3.5$ V. If the film is held at the source potential, the ferroelectric field is $-3.5$ MV/cm and the polarization reverses. If the film is depleted and may float, the field stops near $-0.98$ MV/cm and the polarization stays slightly positive. The choice depends on how much positive charge the film, or an electrode near it, can supply.

\section{Charge balance}

Consider the interior of a long channel, far from source and drain. Displacement $D$ and field $E$ are positive from gate to film, the source is at zero potential, and constant flat-band offsets are absorbed in the gate voltage $V_G$. The film is treated as a sheet at potential $\phi$. It contains donor charge $Q_D$, electron charge $-qn$ and hole charge $qp$ per area. A grounded plate lies behind an insulator of capacitance $C_B$ per area.

The displacement leaving the back of the film is $C_B\phi$. Gauss's law equates the outgoing minus the incoming displacement to the charge between:
\begin{equation}
C_B\phi-D=Q_D-qn+qp .
\end{equation}
With linear permittivity $\varepsilon_F$, switchable polarization $P$ and ferroelectric thickness $t_F$,
\begin{align}
D=\varepsilon_F E+P&=C_B\phi-Q_D+qn-qp, \label{balance}\\
V_G&=\phi+Et_F . \label{voltage}
\end{align}
These are lateral averages. They assume domains fine enough for one average field to describe the film, a strong idealization to which the last section returns.

The ferroelectric is modelled as grains of polarization $\pm P_s$ that switch at $\pm E_c$, without delay. Their coercive fields have a Gaussian distribution with mean $E_c=1$ MV/cm and spread $\sigma=0.15$ MV/cm. Starting from all grains positive, the falling branch is
\begin{equation}
P(E)=P_s\,\mathrm{erf}\!\left(\frac{E+E_c}{\sqrt2\,\sigma}\right),\qquad P_s=20\ \mu\mathrm{C/cm^2}.
\end{equation}
For relative permittivity 30, the linear capacitance is
\begin{equation}
C_F=\frac{\varepsilon_F}{t_F}
=\frac{30(8.854\times10^{-14}\ \mathrm{F/cm})}{10^{-6}\ \mathrm{cm}}
=2.656\ \mu\mathrm{C/(cm^2\,V)} .
\end{equation}

\section{Contribution of departing electrons}

After programming, $P>0$ and electrons screen it. A falling gate voltage drives them out through the source. With one two-dimensional electron subband, as assumed in the simulation, $\phi$ falls with their Fermi energy, from about 0.73 V at $V_G=0$ to zero when the last electrons leave. By Eq.~\eqref{voltage} the ferroelectric field meanwhile moves from $-0.73$ to $-0.98$ MV/cm. This lies within the spread of coercive fields, so switching begins.

Define the local threshold as the point where the last electrons leave, $n=0$ and $\phi=0$. With no holes, Eq.~\eqref{balance} gives
\begin{equation}
\varepsilon_FE_1+P_1=-Q_D . \label{first}
\end{equation}
A donor density of $10^{18}$ cm$^{-3}$ in a 10 nm film gives $Q_D=0.160\ \mu$C/cm$^2$. Solving Eq.~\eqref{first} numerically on the falling branch gives $E_1=-0.977$ MV/cm and $P_1=2.435\ \mu$C/cm$^2$. Electron removal has taken the polarization most of the way from $+20\ \mu$C/cm$^2$ to zero, but not to $-20\ \mu$C/cm$^2$.

\section{Contribution of the donors}

Suppose first that $C_B=0$ and there are no holes. Below threshold Eq.~\eqref{balance} becomes $D=-Q_D$, whatever the gate voltage. On the falling branch this fixes both $E$ and $P$ at $E_1$ and $P_1$. Equation~\eqref{voltage} then gives $\phi=V_G-E_1t_F$: all further gate voltage moves the film and none reaches the ferroelectric.

On the return sweep electrons reappear at the same $D=-Q_D$, with the same $P_1$, and so at the same gate voltage. The window between the two thresholds is zero. Donors permit a slightly negative displacement, but they are present at both thresholds and cannot separate them.

\section{Contribution of the back plate}

For finite $C_B$, let the subscript $m$ mark the most negative gate voltage. The plate lets the film side supply an extra positive charge $Q_x=C_B|\phi_m|$:
\begin{equation}
\varepsilon_FE_m+P_m=-Q_D-Q_x . \label{deep}
\end{equation}
As the gate returns, $E$ rises. No grain switches back until $E$ reaches the lowest positive coercive field. If electrons return before that, $P$ is still $P_m$, and the return threshold $E_2$ obeys
\begin{equation}
\varepsilon_FE_2+P_m=-Q_D . \label{second}
\end{equation}
Subtracting Eq.~\eqref{first} from Eq.~\eqref{second} gives $\varepsilon_F(E_2-E_1)=P_1-P_m$. Both thresholds have $\phi=0$, so the window is
\begin{equation}
W=(E_2-E_1)t_F=\frac{P_1-P_m}{C_F}. \label{window}
\end{equation}
Subtracting Eq.~\eqref{deep} from Eq.~\eqref{first} gives
\begin{equation}
P_1-P_m=Q_x-\varepsilon_F(E_1-E_m).
\end{equation}
Because $E_m\le E_1$ on the falling branch,
\begin{equation}
W\le\frac{Q_x}{C_F}. \label{bound}
\end{equation}

For 100 nm of silica, $C_B=0.0345\ \mu$C/(cm$^2$ V). At $V_G=-3.5$ V the numerical solution has $E_m=-0.978$ MV/cm and $\phi_m=-2.522$ V. Hence
\begin{equation}
Q_x=0.0345\times2.522=0.087\ \mu\mathrm{C/cm^2},\qquad
\frac{Q_x}{C_F}=33\ \mathrm{mV}.
\end{equation}
The window from Eq.~\eqref{window} is 32 mV. Extending the erase voltage to $-6$ V, with holes still excluded, leaves the field at $-0.98$ MV/cm and raises the window to 64 mV. This value comes from stepping 40,000 grains through the sweep and solving the charge balance at each voltage.

With $-3.5$ V and a 10 nm silica back insulator, the same calculation gives 0.32 V. Here the sheet model is less accurate: the capacitance of the depleted film lies in series with the insulator and lowers the window to about 0.2 V. A full window, between the falling and rising saturated branches, is 1.95 V. Equation~\eqref{bound} sets its charge scale:
\begin{equation}
Q_{\rm full}=C_FW_{\rm full}=2.656\times1.951=5.18\ \mu\mathrm{C/cm^2}.
\end{equation}
This is a lower limit. Grains that switch back before the electrons return only narrow the window, so Eq.~\eqref{bound} still holds, but a full window then needs more charge: in this model a reversible supply of about 18 $\mu$C/cm$^2$ gives 1.90 V, and about 22 $\mu$C/cm$^2$ gives 1.94 V. Supplying even the lower limit $Q_{\rm full}$ through 100 nm of silica would still take $5.18/0.0345=150$ V, or 15 MV/cm. A thinner silica layer lowers the voltage but not this field, which is above a rough breakdown strength of 10 MV/cm.

\section{Contribution of waiting time}

The bound in Eq.~\eqref{bound} assumes switching without delay. In a real ferroelectric, slow switching can continue below the coercive field. Suppose it continues for as long as $E$ is negative. As $P$ falls at nearly fixed $D$, $E$ rises towards zero and the driving force disappears. At that end point $\phi=V_G$, so
\begin{equation}
P_m=-Q_D-C_B|V_G|=-0.160-0.0345\times3.5=-0.28\ \mu\mathrm{C/cm^2}.
\end{equation}
Keeping the fast-sweep value of $P_1$, Eq.~\eqref{window} gives a limit of
\begin{equation}
W=\frac{2.435+0.28}{2.656}\simeq1.0\ \mathrm V .
\end{equation}
Without holes, long pulses can thus recover up to about half the full window in this model. The same slow switching would also act on the programmed state, which rests at $-0.73$ MV/cm at $V_G=0$. Left long enough, that state relaxes to $P=-Q_D$, and the window shrinks to at most $C_B|V_G|/C_F\simeq46$ mV. Without holes, long erase pulses bring the polarization to nearly zero, not to a large negative value. At the end point of such a pulse at $V_G=-3.5$ V, however, the film potential of $-3.5$ V exceeds the 3.1 eV gap of the film, so any available source of holes could carry the reversal further.

\section{Contribution of holes}

Holes help through Eq.~\eqref{balance}: they make $D$ strongly negative while holding the film potential. Three conditions must be met.

The first is energy. In equilibrium with the source, appreciable hole charge requires band bending close to the gap, here 3.1 eV. After a fast erase to $V_G=-3.5$ V the sheet potential is $-2.52$ V. Equation~\eqref{voltage} fixes this value at the front of the film. A numerical Poisson solution puts the back about 0.18 V higher, at $-2.34$ V, so the bending is at most about 2.5 eV. The equilibrium hole density is then only about $3\times10^4$ cm$^{-2}$, and even an ideal hole reservoir leaves the window at 32 mV. At $-6$ V such a reservoir would give the full 1.95 V. For a hypothetical gap of 1.1 eV, it would do so at $-3.5$ V.

The second is time. For generation through centres at the intrinsic level, with equal electron and hole lifetimes $\tau$, a depleted film generates $n_i/(2\tau)$ pairs per volume and time. With the masses below, centres exactly at midgap are about 3.8 times slower. Supplying $Q_{\rm full}$ to a film of thickness $t_s$ takes
\begin{equation}
t=\frac{2\tau Q_{\rm full}}{q\,n_it_s},\qquad
n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}.
\end{equation}
Here $N_c$ and $N_v$ are the band densities of states, for masses of 0.34 and 5 electron masses. With $\tau=1$ ns at 300 K, the time is $2\times10^{17}$ s for the 3.1 eV gap. With the other parameters fixed, a 1.1 eV gap still needs 3 s. A narrow gap alone does not ensure a fast erase; a hole-supplying contact, or another fast source, is needed.

The third is reversibility. If positive charge $Q_t$ is captured during erase and remains through the return sweep, Eq.~\eqref{second} acquires $-Q_t$ on its right side. The window becomes
\begin{equation}
W_t=\frac{P_1-P_m-Q_t}{C_F}.
\end{equation}
Consider the 1.1 eV film with its hole charge limited to $Q_{\rm full}/2$. If the holes can leave, the simulated window is 0.98 V. If they stay trapped, it is 8 mV. Trapped charge helps to switch the ferroelectric, then brings the electrons back early by almost the same voltage.

With a reversible limit of $Q_{\rm full}$ the window is 1.66 V, short of 1.95 V. The return threshold now lies among the positive coercive fields, where the softest grains have already switched back. The condition behind Eq.~\eqref{second} has failed.

\section{Contribution of the contacts}

A metal contact can terminate the missing flux, so the ferroelectric near it can erase. Let $u=\phi-\phi_m$ and let $\varepsilon_s$ be the film permittivity. For slow variation along $x$, Gauss's law for the sheet is
\begin{equation}
-\varepsilon_st_s\phi''=Q_D+D-C_B\phi .
\end{equation}
In the erased strip set $P=-P_s$. Since $E=E_m-u/t_F$, subtracting the interior balance gives
\begin{equation}
\varepsilon_st_su''=P_s+P_m+(C_F+C_B)u .
\end{equation}
Neglect $C_B$ beside $C_F$, and require $u=u'=0$ at the inner end of the strip, $x=L$. Then
\begin{equation}
u=\frac{P_s+P_m}{C_F}\left[\cosh\frac{L-x}{\lambda}-1\right],
\qquad \lambda^2=\frac{\varepsilon_st_s}{C_F}.
\end{equation}
At the contact, $x=0$ and $u=|\phi_m|$, so
\begin{equation}
L=\lambda\,\mathrm{arccosh}\!\left[1+\frac{C_F|\phi_m|}{P_s+P_m}\right].
\end{equation}
For film permittivity 10, $\lambda=5.8$ nm. With $P_m=2.35\ \mu$C/cm$^2$ the bracket is 1.30, and $L=4.4$ nm. Two such strips occupy about 1\% of a 1 $\mu$m channel.

This length is a scale, not a prediction: it is shorter than the film thickness, and the sheet equation gives an implausible 12 MV/cm at an ideal contact. The strips also lie in series with the channel, so their effect on the current cannot be judged from their area and needs a separate calculation. The window derived here is therefore a local one, not a drain-current window.

Where a contact overlaps the gate, its metal acts as a back plate across the 10 nm film. The sheet model then gives a window of 0.81 V at $-3.5$ V.

\section{Real devices}

The parameters are rough values for indium-gallium-zinc oxide on hafnium-zirconium oxide. The programmed state holds $1.0\times10^{14}$ electrons/cm$^2$ at $V_G=0$, which is high for an oxide transistor. It follows from screening $P$ without interface traps, with one two-dimensional subband for the electrons. It implies a field of about 19 MV/cm at the front of the film, above ordinary oxide breakdown strengths. The sheet also neglects the potential drop within the electron layer. A Schr\"odinger--Poisson solution with a parabolic band and hard walls lowers the density to about $3.5\times10^{13}$ cm$^{-2}$ and the field to about 6 MV/cm, with $P$ already reduced to about 8 $\mu$C/cm$^2$ at $V_G=0$. After the fast $-3.5$ V erase, about $10^{13}$ cm$^{-2}$ remain at $V_G=0$: the interior still conducts.

The single average field is a strong idealization. Consider alternating stripes of polarization $\pm P_s$ and width $w$ under a depleted film, with $w$ no larger than the layer thicknesses. The leading Fourier term shifts the potential at a stripe centre by about $4P_sw/[\pi^2(\varepsilon_F+\varepsilon_s)]$. For $w=10$ nm this is about 2 V, or 2 MV/cm across the ferroelectric, far more than the assumed spread of coercive fields. Even for $w=1$ nm the same estimate gives about 0.2 V, or 0.2 MV/cm averaged over the thickness, comparable with that spread. This field is concentrated within about $w$ of the interface, where it reaches about 5 MV/cm. The average field therefore does not suffice for domains of realistic width. With wider domains the average charge balance still holds, but electrons can collect over the positive domains and the switching fields differ from place to place. The windows computed here therefore illustrate the charge balance; they do not predict the window of a film with grains of ordinary size.

The 32 mV window belongs to a threshold at vanishing electron density. A threshold read at a finite density $n$ comes earlier on the falling branch, when less of the ferroelectric has switched. This can add up to $qn/C_F$ to the window, or about 60 mV at $n=10^{12}$ cm$^{-2}$.

The neglected potential drop across the film lowers the 32 mV window by roughly 7\%. Geometry and time matter far more. Contact overlap raises the local value to 0.81 V, and slow switching can raise the interior value towards 1.0 V even without holes, provided the programmed state is read before it too relaxes. A channel shorter than the 100 nm back insulator has source and drain closer to its middle than the plate, so it should erase more readily than this interior model suggests, as should a device with large overlaps. Interface layers, electron trapping and leakage are also absent, and their effect has not been sized. Nor does the model include deep donor-like states above the valence band, which are reported for this oxide. A density of $10^{19}$ cm$^{-3}$, if emptied during the erase, would supply 1.6 $\mu$C/cm$^2$, far more than the back plate. In equilibrium at $-3.5$ V, only states less than about 2.5 eV below the conduction band can empty; those closer to the valence band stay filled. Time restricts them further: for a capture cross-section of $10^{-15}$ cm$^2$ at 300 K, thermal emission empties only states within about 0.5 eV of the conduction band in 1 ms, and a state 1 eV deep takes days. Deeper states need light, tunnelling or holes. If the states refilled before the channel electrons returned, the window would be much wider than 32 mV. At $-6$ V the film potential exceeds the gap, so tunnelling from the contacts could supply holes and the 64 mV result is less secure. Where a contact holds the film at the source potential, this voltage would also put 6 MV/cm across the ferroelectric, which may break it down.
